# Mobility Loss That Reads as Threshold Drift in a Silicon-Carbide Transistor

## Problem

The constant-current threshold voltage \(V_{cc}\) of a transistor is the gate voltage at which its drain current reaches a chosen value \(I_c\). A long n-channel silicon-carbide MOSFET has a subthreshold swing of 200 mV per decade: below threshold, each extra 200 mV on the gate multiplies the current by ten. A stress then halves the mobility of the free electrons at every carrier density and traps no charge. Drain bias and temperature are the same in both measurements, and \(I_c\) lies in weak inversion, where the free electrons are too few to affect the electrostatics.

(a) Show that \(V_{cc}\) rises by about 60 mV.

(b) What trapped charge, at unchanged mobility, would give the same reading?

(c) Which measurement tells the two causes apart?

"Traps no charge" means that every charge in the device remains the same function of gate voltage. "Mobility" means that of the free electrons. The field-effect mobility, deduced from the slope of current against gate voltage by assuming that all added gate charge is matched by free electrons, is a different quantity: it also falls when traps take part of that charge.

## Hints

1. Write the current as drift plus diffusion. How does the diffusion constant depend on mobility?
2. Find how the free-electron density responds to the surface potential, and the surface potential to the gate.
3. Write the condition "current equals \(I_c\)" before and after the stress, and divide.
4. For (b), ask what a fixed sheet of charge does to the whole current–voltage curve.
5. For (c), compare the same two changes well above threshold.

## Solution

### The current is proportional to mobility

The algebra uses atomic units, so the elementary charge is 1, energies and potentials share one scale, and a permittivity is \(\varepsilon=\varepsilon_r/4\pi\). Let \(x\) run from source to drain, \(\phi\) be the electrostatic potential measured from the neutral body, and \(V\) the electron quasi-Fermi potential, which rises from 0 at the source to \(V_D\) at the drain. It is taken as uniform in depth.

Electrons move toward higher potential and diffuse toward lower density, so their flux toward the drain is

\[
\Gamma=\mu\rho\,\frac{\partial\phi}{\partial x}-D\,\frac{\partial\rho}{\partial x},\qquad D=\mu kT .
\]

The second relation is Einstein's, valid for a non-degenerate electron gas. In such a gas, with body doping \(N_A\) (acceptors taken as fully ionized) and bulk Fermi potential \(\phi_F\),

\[
\rho=N_A\,e^{(\phi-2\phi_F-V)/kT}.
\]

Differentiation gives \(kT\,\partial_x\rho=\rho\,(\partial_x\phi-\partial_xV)\). On insertion the terms in \(\partial_x\phi\) cancel, leaving \(\Gamma=\mu\rho\,\partial_xV\). Integrate over depth, with \(n\) the free electrons per unit area and \(\mu\) uniform, and multiply by the width \(W\): \(I=\mu W n\,dV/dx\). The current is the same at every \(x\), so integration over the length \(L\) gives

\[
I=\mu\,\frac{W}{L}\int_0^{V_D} n\,dV. \tag{1}
\]

Drift and diffusion both scale with \(\mu\), so it does not matter which dominates.

### How the gate controls the electrons

Let \(\psi\) be the surface potential and \(F\) the field in the semiconductor. Since \(dz=-d\phi/F\) for depth \(z\), and the electrons lie within a few \(kT\) of the surface potential, where \(F\) is close to its surface value \(F_s\),

\[
n=\int\rho\,dz\approx\frac{1}{F_s}\int_{-\infty}^{\psi}\rho\,d\phi
=\frac{kT\,N_A}{F_s}\,e^{(\psi-2\phi_F-V)/kT}. \tag{2}
\]

The gate voltage is the flat-band voltage (its value without interface charge), plus the surface potential, plus the drop across the oxide. With \(Q_D\) and \(Q_{it}\) the magnitudes of depletion charge and interface-state charge per area, and the few free electrons left out,

\[
V_G=V_{FB}+\psi+\frac{Q_D(\psi)+Q_{it}(\psi-V)}{C_{ox}},\qquad C_{ox}=\frac{\varepsilon_{ox}}{t}.
\]

The interface states exchange electrons with the channel, so their filling follows \(\psi-V\). Define \(C_D=dQ_D/d\psi\) and \(C_{it}=dQ_{it}/d(\psi-V)\). At fixed \(V\),

\[
\frac{dV_G}{d\psi}=m=1+\frac{C_D+C_{it}}{C_{ox}}. \tag{3}
\]

To find \(C_D\), multiply Poisson's equation in depletion, \(\phi''=(N_A/\varepsilon)(1-e^{-\phi/kT})\), by \(2\phi'\) and integrate from the neutral body. For \(\phi\gg kT\) this gives \(F_s^2=2N_A(\psi-kT)/\varepsilon\). Hence

\[
Q_D=\varepsilon F_s=\sqrt{2\varepsilon N_A(\psi-kT)},\qquad
C_D=\sqrt{\frac{\varepsilon N_A}{2(\psi-kT)}} .
\]

This varies slowly with \(\psi\), so \(m\) is nearly constant if \(C_{it}\) is.

Raise the gate by \(\delta\). At each \(V\), \(\psi\) rises by \(\delta/m\), and by (2) \(n\) is multiplied by \(e^{\delta/(mkT)}\), apart from the slow change of \(F_s\). The whole integral in (1) gains this factor, so

\[
I=\mu K\,10^{V_G/S},\qquad S=\ln(10)\,m\,kT. \tag{4}
\]

Here \(K\) depends on geometry, drain bias, temperature and the charges in the device, but not on \(\mu\).

### (a) The shift

Let \(V_{cc}\) and \(V_{cc}'\) be the readings before and after the stress. Both give the same current:

\[
\mu K\,10^{V_{cc}/S}=I_c=\frac{\mu}{2}K\,10^{V_{cc}'/S}.
\]

Division gives \(10^{(V_{cc}'-V_{cc})/S}=2\), and therefore

\[
\Delta V_{cc}=S\log_{10}2=200\ \text{mV}\times0.30103=60.2\ \text{mV}. \tag{5}
\]

The sign is positive because an n-channel device needs a higher gate voltage to recover the lost current. In a p-channel device the gate must go more negative.

Equation (1) also gives a statement that needs no constant swing: the shift is the gate interval over which the original current rises from \(I_c\) to \(2I_c\). The swing that matters is the one in that interval.

### (b) The trapped charge with the same reading

A fixed negative sheet of \(\Delta N\) electrons per area at the oxide–semiconductor interface adds \(\Delta N/C_{ox}\) to the gate voltage needed for any given \(\psi\). It moves the whole curve rigidly to the right. Equal readings require

\[
\Delta N=C_{ox}\,\Delta V_{cc}. \tag{6}
\]

In weak inversion, halving the current and moving an exponential by \(S\log_{10}2\) give the same curve. A measurement of the subthreshold current at one temperature and one body bias therefore cannot separate the causes as long as \(S\) is constant. The gate capacitance does move with the charge and not with the mobility, but in the worked device below by at most about 1 %, in depletion near flat band. (A reverse body bias lowers \(C_D\) and hence \(S\): in the worked device below, 5 V between source and body reduces the mobility shift to 54.9 mV, while a fixed charge still gives 60.2 mV.)

The internal states still differ. With trapped charge, the new reading is taken at the old \(\psi\). With halved mobility, if the mobility does not depend on carrier density, it needs twice the electrons, so \(\psi\) is higher by \(kT\ln2\). (If it does, (5) still holds with the measured swing, but the rise differs: for \(\mu\propto\sqrt n\) the density grows by \(2^{2/3}\approx1.59\) and \(\psi\) by about 12 mV.) The ordinary interface states are then slightly fuller, but they would have been equally full at that gate voltage before the stress. Their extra filling is a consequence of reading the device at a higher voltage and is already contained in \(S\).

### (c) Telling them apart

Well above threshold, with a mobility independent of gate voltage, the current at small drain bias is nearly a straight line in \(V_G\). Halving \(\mu\) halves the height and slope of this line together, so its intercept with the voltage axis stays put. Trapped charge moves the line sideways: the slope stays and the intercept moves. The first statement holds for any curve, since halving a curve halves its tangent. When both tangents are taken at the same gate voltage, the size of the second move equals \(\Delta N/C_{ox}\) only for a straight line. In the worked device with \(\mu\propto1/(1+n/3\times10^{12}\ \text{cm}^{-2})\), 5 V above threshold, a 60 mV shift moves the intercept by 127 mV while the transconductance ratio is 1.01. At a fixed gate voltage the ratio tells the causes apart, but the intercept move does not measure the charge. If each tangent is instead taken at the peak transconductance of its own curve, the move is exactly \(\Delta N/C_{ox}\) for any curve that has such a peak, because the peak travels with the curve: in the same device the peak, near 7.8 V, moves up by 60 mV and the intercept by 60.2 mV. (With constant mobility the worked device has no peak; its transconductance still rises at 25 V.) Without series resistance, halved mobility leaves the peak, and so its intercept, in place; 100 Ω in series with the drain moves that intercept by 2 mV and 1000 Ω by 14 mV. Measure the transconductance and the extrapolated threshold in the on-state. The unchanged slope belongs to a fixed sheet of charge. If the stress instead adds interface states rising toward the band edge, the transconductance falls at unchanged mobility. In the worked device an added tail of scale 0.1 eV, ending at the band edge, thermally filled and sized to give the same 60 mV at 1 nA, multiplies the transconductance by 0.82 at 2 V above threshold and by 0.97 at 5 V, moves the intercept at 5 V by 0.64 V and raises the swing to 227 mV; for scale 0.05 eV the ratio at 5 V is 0.21. A lower transconductance points to mobility only when the intercept and the swing are unchanged as well. This test needs the series resistance to be removed or corrected for. In the worked device below, whose channel is about 1.8 kΩ in the on-state, 10 Ω in series with the drain makes halved mobility move the intercept by 11 mV, and 100 Ω by 115 mV, more than the trapped charge does.

### A worked device

Take a 50 nm oxide, \(N_A=10^{17}\ \text{cm}^{-3}\), mobility falling from 20 to 10 cm²/Vs, \(W/L=100\), \(V_D=0.1\) V, 300 K and \(I_c=1\) nA. The relative permittivities are 9.7 (SiC) and 3.9 (oxide), the gap is 3.26 eV, and the band densities are \(1.7\times10^{19}\) and \(2.5\times10^{19}\ \text{cm}^{-3}\). The flat-band voltage is −2.622 V with the intrinsic level placed at midgap; placing it exactly raises all absolute gate voltages by 5 mV and leaves the shifts unchanged. An interface-state density uniform in energy was adjusted to give a 200 mV swing over the decade below \(I_c\), which required \(7.0\times10^{11}\ \text{cm}^{-2}\text{eV}^{-1}\). The surface potential was then solved numerically along the channel, free electrons included, and the current integrated.

The capacitances \(C_{ox}\), \(C_D\) and \(C_{it}\) are 0.0691, 0.0492 and 0.1124 µF/cm², so

\[
m=1+\frac{0.0492+0.1124}{0.0691}\approx3.34,\qquad
S\approx2.303\times3.34\times25.85\ \text{mV}\approx199\ \text{mV}.
\]

This is about 0.6 % below the numerical 200 mV. Most of the gap comes from the factor \(1/F_s\) in (2), which lowers the logarithmic slope of \(n\) by the fraction \(kT/2\psi\approx0.45\ \%\) at \(\psi=2.86\) V.

The numerical threshold moves from 6.518 to 6.578 V, a shift of 60.2 mV, in agreement with (5). The surface potential rises by 18.0 mV, against \(kT\ln2=17.9\) meV. By (6), the equivalent trapped density is \(2.6\times10^{10}\ \text{cm}^{-2}\). At seven gate voltages spanning the 0.6 V below the original threshold (three decades, 0.5 pA to 0.5 nA after the stress), the currents of the slowed device and the charged device differ by at most 0.42 %, relative to the charged one.

About 49 % of the current is drift, even below threshold. At fixed gate voltage, (3) and the dependence of \(Q_{it}\) on \(V\) give \(d\psi/dV=C_{it}/(C_{ox}+C_D+C_{it})\approx0.49\), so the interface states create a field along the channel.

At a gate voltage of 11.52 V, halved mobility multiplies the transconductance by 0.500 and leaves the extrapolated threshold at 7.391 V. Trapped charge leaves the transconductance ratio at 1.000 and moves the intercept to 7.450 V. That move is 59 mV, slightly under 60.2 mV, because the on-state curve is not perfectly straight and both tangents are taken at the same gate voltage.

### Beside real devices

These are rough typical values for a planar 4H-SiC channel; the geometry is that of a lateral test transistor. The permittivity 9.7 is close to the value across the c axis; on the (0001) face the field lies along c, where it is about 10.0 to 10.3. With the interface-state density refitted to the same swing, this raises the threshold by 50 to 95 mV and leaves the shift at 60.2 mV. Halving the mobility without trapping is a deliberate separation: in a real device, newly trapped charge also scatters electrons, so both effects can occur together. The assumption most open to doubt here is a uniform interface-state density, since in real 4H-SiC it rises toward the conduction band. Let the uniform density be halved and a tail added that grows exponentially with energy (scale 0.1 eV) and supplies the other half at the source Fermi level of the criterion, 0.25 eV below the band edge. With the tail filled sharply up to the Fermi level, the swing below \(I_c\) was 182.5 mV and (5) predicted 54.9 mV, but the shift was 59.1 mV; thermal filling raises these to 186.1, 56.0 and 60.6 mV. For a pure tail of the same scale, thermally filled and adjusted to a 200 mV swing, the shift is 73 mV. The swing had been measured below \(I_c\), while the shift samples the steeper filling above it. With the half tail the slowed and charged devices no longer share one subthreshold curve: matched at the criterion, their currents differ by about 17 % three decades lower (19 % with thermal filling).

The model also keeps all interface states in equilibrium with the channel. Between the criterion and 11.52 V they take up \(1.9\times10^{11}\) electrons per cm²; if 14 % of these were slow and still filled at the reading, that alone would give 60 mV. Both readings must therefore follow the same gate history. The further omissions listed here are small for this reading. The oxide field is 1.26 MV/cm, well below a rough breakdown value of 10 MV/cm, and the tunnelling exponential is about \(10^{-68}\). The surface electron density is \(5\times10^{-5}\) of the band density, so degeneracy is negligible. Quantum confinement (Schrödinger–Poisson, hard wall at the oxide, three valleys, normal mass 0.33 \(m_e\), same interface-state density) raises the swing by about 0.7 %, which a measured swing already includes. (The 1.3 % in the computed results is a rougher estimate from the lowest level of a triangular well; it leaves out that the classical swing already contains the effect of the factor \(1/F_s\) in (2).) It also raises the threshold by about 0.19 V, both before and after the stress, so the absolute gate voltages above are those of the classical model. Incomplete acceptor ionization moves the bulk Fermi level by about 49 meV and lowers the threshold by about 55 mV, both before and after the stress. A series resistance of 1000 Ω drops 1 µV. These statements hold at 1 nA only. At 11.52 V the surface density is about twice the band density, and Fermi–Dirac statistics lower both intercepts by about 4 mV; confinement raises both by about 0.2 V and leaves their separation near 59 mV. There the same 1000 Ω in series with the drain turns the transconductance ratio 0.500 into 0.74 and moves the intercept by more than 1 V.

## Variation 1: a criterion above threshold

*The same mobility loss is read at \(I_c=10\) µA. What is the shift?*

The free electrons now contribute to the oxide drop, so \(dV_G=m\,d\psi+dn/C_{ox}\). While \(n\) stays a modest fraction of the depletion charge (here at most about a third), \(F_s\) changes far less than \(n\), and \(d\psi\approx kT\,dn/n\). Halved mobility requires \(n\) to grow from \(n_c\) to \(2n_c\):

\[
\Delta V_{cc}\approx mkT\ln2+\frac{n_c}{C_{ox}}
=S\log_{10}2+\frac{I_cL}{W\mu V_DC_{ox}} .
\]

The last step uses \(I_c\approx\mu(W/L)n_cV_D\), valid when \(n\) is nearly uniform along the channel (here it falls by about 19 % from source to drain, so \(n_c\) is an average); \(\mu\) is the original mobility. In practical units the second term is

\[
\frac{10^{-5}\ \text{A}}{100\times20\ \text{cm}^2/\text{Vs}\times0.1\ \text{V}\times0.0691\times10^{-6}\ \text{F/cm}^2}\approx0.724\ \text{V}.
\]

The total is 784 mV; the numerical shift is 787 mV. The step \(d\psi\approx kT\,dn/n\) is good only to about 12 % here, which affects the small first term. The surface density reaches about 0.6 of the band density, and Fermi–Dirac statistics raise the shift to about 792 mV, and confinement, treated as above, to about 808 mV (806 mV for normal mass 0.5 \(m_e\)); 1000 Ω in series with the drain would raise it to 868 mV. At 100 nA and 1 µA the numerical shifts are 68.7 and 134.7 mV (about 69 and 137 mV with confinement). The 60 mV result therefore belongs to a weak-inversion criterion. If a threshold is specified at a milliampere current, or with gate and drain connected, the regime must be checked before (5) is applied.

## Variation 2: a hot device

*Both readings are taken at 448 K (175 °C), with the same interface-state density and \(I_c=1\) nA. What is the shift?*

With \(m\) fixed, (4) makes \(S\) proportional to temperature: \(200\times448/300\approx299\) mV. The numerical swing is 303 mV. Part of the excess arises because \(\phi_F\) falls on heating, which lowers \(\psi\) at the criterion and raises \(C_D\). Equation (5) then gives \(303.3\times0.30103\approx91.3\) mV, and the numerical shift is 91.1 mV. A fixed trapped charge would still give 60.2 mV. For uniform interface states, repeating the pair of subthreshold readings at a second temperature therefore also separates the causes, provided the mobility ratio and the trapped charge are the same at both. With states rising toward the band the test can fail, because on heating the Fermi level at the criterion lies deeper in the gap, where there are fewer states. With thermal filling, the half tail above gives 60.6 mV at 300 K and 73.9 mV at 448 K. Pure tails adjusted to a 200 mV swing at 300 K give 73.0 and 60.8 mV for scale 0.1 eV, and 66.2 and 70.5 mV for scale 0.2 eV, so for some scale between these the shift does not change at all. These values keep the original mobility at 20 cm²/Vs at both temperatures; halving or doubling it at 448 K moves the hot shifts of the pure tails by 3 to 4 mV and that of the uniform density by 0.1 mV at most.

The two readings must share one temperature. Near 300 K, with band gap, mobility and the uniform interface-state density held fixed, the model's threshold falls by 4.3 mV per kelvin (4.0 with incomplete acceptor ionization, which turns the 14 K below into 15 K). A gap shrinking by 0.22 meV per kelvin at fixed electron affinity makes it 4.7, and a mobility varying between \(T^{-2}\) and \(T\) on top of that gives 4.1 to 5.0. Taking the second reading about \(60.2/4.31\approx14\) K colder would, on this linear estimate, produce the same 60 mV with neither mobility loss nor trapped charge.

## Computed results

```
Oxide thickness 50 nm; acceptors 1.0e+17 cm^-3
Permittivities: SiC 9.7, oxide 3.9; gap 3.26 eV
Band densities Nc 1.7e+19, Nv 2.5e+19 cm^-3
Gate work function 4.1 eV; SiC affinity 3.6 eV
Mobility before 20, after 10 cm2/Vs
W/L 100; drain bias 0.1 V; criterion 1 nA
Temperature 300 K; kT 25.85 meV
Bulk Fermi potential 1.492 V; flat band -2.622 V
Interface states fitted to swing 7.018e+11 cm^-2 eV^-1
Oxide capacitance 0.0691 uF/cm2
Depletion capacitance 0.0492 uF/cm2
Interface-state capacitance 0.1124 uF/cm2
Ideality m 3.341
Swing, numerical 200.00 mV/decade
Swing, capacitance formula 198.89 mV/decade
log10(2) 0.30103
Threshold before 6.5178 V, after 6.5780 V
Shift, numerical 60.18 mV
Shift, S log10(2) 60.21 mV
Surface potential at criterion, before 2.8627 V
Surface potential rise, numerical 17.97 mV
kT ln 2 17.92 meV
Extra filled states at new reading 1.26e+10 cm^-2
Source sheet density, integral 7.190e+07 cm^-2
Source sheet density, formula 7.157e+07 cm^-2
Drift share of current 48.8 %
Diffusion share of current 51.4 %
Trapped density giving same shift 2.595e+10 cm^-2
Worst mimic mismatch, 3 decades 0.42 %
Gate voltage for on-state test 11.518 V
Transconductance ratio, half mobility 0.500
Transconductance ratio, trapped charge 1.000
Extrapolated threshold, original 7.3912 V
Extrapolated threshold, half mobility 7.3912 V
Extrapolated threshold, trapped charge 7.4501 V
Shift read at 1 nA: 60.2 mV
Shift read at 100 nA: 68.7 mV
Shift read at 1000 nA: 134.7 mV
Shift read at 10000 nA: 787.4 mV
Above-threshold formula at 10000 nA 784.2 mV
At 448 K: swing 303.3 mV/decade
At 448 K: shift 91.1 mV
Threshold change for +1 K -4.31 mV
Rising states (tail energy 0.1 eV):
  swing 182.5 mV/decade, shift 59.1 mV
  S log10(2) for that swing 54.9 mV
Oxide field at criterion 1.26 MV/cm
Tunnel barrier 2.7 eV, oxide mass 0.42 m_e
log10 of tunnelling exponential -68
Surface electron density / Nc 5.3e-05
Confinement level 115 meV (normal mass 0.33 m_e)
Confinement effect on swing about 1.3 %
Acceptor level 0.20 eV: Fermi shift 49 meV
Drop over 1000 ohm in series 1.0 uV
```
